# Deformation potentials of GaAs from hydrostatic and uniaxial stress data

## Problem

A GaAs crystal is studied near its direct gap at the zone centre. With $X$ the uniaxial stress, positive in tension, and $P$ the hydrostatic pressure, positive in compression, three slopes are known in the limit of small stress:

- Under hydrostatic pressure the gap grows at $dE_g/dP=110$ meV/GPa.
- Under compression along [001] the gap splits into two, whose separation grows at 55 meV/GPa.
- Under compression along [111] the separation grows at 45 meV/GPa.

In both uniaxial experiments, light polarized along the stress axis is absorbed at the lower of the two gaps and not at the upper one.

The stiffnesses are $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa, and the spin-orbit splitting of the valence edge is $\Delta=0.34$ eV. All these inputs are rough typical values for GaAs.

The gap potential is defined by $a=dE_g/d\ln V$. The shear potentials $b$ and $d$ are defined by the traceless strain Hamiltonian of the p-like valence edge,

$$H_\varepsilon=-3b\sum_i\left(L_i^2-\tfrac13L^2\right)e_{ii}-\sqrt3\,d\sum_{i<j}(L_iL_j+L_jL_i)\,e_{ij},$$

where $L_i$ are the orbital angular momentum matrices for $L=1$, in units of $\hbar$, and $e_{ij}$ are tensor strains, so that $e_{xy}$ is half the engineering shear.

(a) Express $a$ through the hydrostatic slope and evaluate it.

(b) Derive the small-stress splittings for [001] and [111].

(c) Find $b$ and $d$ with their signs.

(d) Find how $b$ and $d$ can be recovered from a splitting measured at finite stress, and judge the error of a straight-line reading at 0.1 and 0.5 GPa.

(e) Show how the mean of the two gaps under uniaxial stress would check $a$, and estimate some of the effects left out.

## Solution

### Assumptions and elastic relations

Elasticity is taken as linear. The conduction edge is s-like and nondegenerate, so shear does not shift it at first order. The spin-orbit coupling is taken as independent of strain. The potential $d$ includes the effect of the relative displacement of the two sublattices that accompanies a [111] strain.

For a cubic crystal the compliances $S_{ij}$ give

$$e_{xx}=S_{11}\sigma_{xx}+S_{12}(\sigma_{yy}+\sigma_{zz}),\qquad 2e_{xy}=S_{44}\sigma_{xy},$$

and likewise for the other components. Subtracting two diagonal strains, and adding all three, gives

$$e_{xx}-e_{yy}=(S_{11}-S_{12})(\sigma_{xx}-\sigma_{yy}),\qquad \mathrm{Tr}\,e=(S_{11}+2S_{12})\,\mathrm{Tr}\,\sigma .$$

The same operations on the inverse law, $\sigma_{xx}=C_{11}e_{xx}+C_{12}(e_{yy}+e_{zz})$, give the factors $C_{11}-C_{12}$ and $C_{11}+2C_{12}$ in the other direction. Hence

$$S_{11}-S_{12}=\frac1{C_{11}-C_{12}},\qquad S_{11}+2S_{12}=\frac1{C_{11}+2C_{12}},\qquad S_{44}=\frac1{C_{44}}.$$

For the given stiffnesses, $S_{11}=11.72$, $S_{12}=-3.66$ and $S_{44}=16.95$ TPa$^{-1}$.

### (a) The gap potential

Under hydrostatic pressure $\sigma_{ij}=-P\delta_{ij}$. The shear strains vanish and the three diagonal strains are equal. The first sum in $H_\varepsilon$ is then proportional to $\sum_iL_i^2-L^2=0$, so nothing splits. The relative volume change is

$$\mathrm{Tr}\,e=-3(S_{11}+2S_{12})P=-\frac PB,\qquad B=\frac{C_{11}+2C_{12}}3=75.67\ \text{GPa}.$$

To first order $d\ln V=\mathrm{Tr}\,e$, so $dE_g/dP=-a/B$ and

$$a=-\frac{1}{3(S_{11}+2S_{12})}\frac{dE_g}{dP}=-B\frac{dE_g}{dP}=-75.67\times0.110\ \text{eV}=-8.32\ \text{eV}.$$

The negative sign means that the gap widens when the volume shrinks. The potential belongs to the difference of the two band edges: an equal shift of both would leave every gap unchanged, so these data cannot divide $a$ into a conduction and a valence part.

### (b) The orbital splitting

Let $|X\rangle,|Y\rangle,|Z\rangle$ be the p-like orbitals. The operator $L_i^2$ gives 0 on the orbital pointing along $i$ and 1 on the other two, while $L^2=2$. The first part of $H_\varepsilon$ therefore gives orbital $i$ the energy

$$-3b\left[(\mathrm{Tr}\,e-e_{ii})-\tfrac23\mathrm{Tr}\,e\right]=3b\left(e_{ii}-\tfrac13\mathrm{Tr}\,e\right).$$

For the second part, use $(L_i)_{jk}=-i\epsilon_{ijk}$. Then $L_x|X\rangle=0$, $L_y|X\rangle=-i|Z\rangle$ and $L_x|Z\rangle=-i|Y\rangle$, so

$$(L_xL_y+L_yL_x)|X\rangle=L_x(-i|Z\rangle)=-|Y\rangle .$$

The matrix is Hermitian, so it also takes $|Y\rangle$ to $-|X\rangle$; it gives zero on $|Z\rangle$. With the prefactor $-\sqrt3\,d$, the matrix element between two different orbitals $i$ and $j$ is $+\sqrt3\,d\,e_{ij}$.

**Stress along [001].** Here only $\sigma_{zz}=X$ is nonzero. There is no shear strain, $e_{xx}=e_{yy}$, and $e_{zz}-e_{xx}=(S_{11}-S_{12})X$. Since $\mathrm{Tr}\,e=2e_{xx}+e_{zz}$,

$$E_Z=3b\cdot\tfrac23(e_{zz}-e_{xx})=2Q,\qquad E_X=E_Y=-3b\cdot\tfrac13(e_{zz}-e_{xx})=-Q,$$

$$Q=b(S_{11}-S_{12})X\qquad[001].$$

**Stress along [111].** With $\mathbf n=(1,1,1)/\sqrt3$, the stress is $\sigma_{ij}=Xn_in_j=X/3$ for every pair. The diagonal strains are equal and do not split the orbitals. The shear strains are $e_{xy}=e_{yz}=e_{zx}=\tfrac12S_{44}\cdot X/3=S_{44}X/6$. The Hamiltonian is then $\sqrt3\,d\,S_{44}X/6$ times a matrix with 0 on the diagonal and 1 elsewhere. That matrix has eigenvalue 2 for $(|X\rangle+|Y\rangle+|Z\rangle)/\sqrt3$, the orbital along the stress, and $-1$ for the two orbitals normal to it. The pattern is again $2Q,-Q,-Q$, now with

$$Q=\frac{\sqrt3\,d\,S_{44}X}6=\frac{d\,S_{44}X}{2\sqrt3}\qquad[111].$$

### Adding the spin

The rest is common to both directions. Let $z'$ lie along the stress, let $|Z'\rangle$ be the orbital along it, and let $m$ be the total angular momentum along $z'$. Spin-orbit coupling puts the $J=3/2$ states at energy 0 and the $J=1/2$ states at $-\Delta$. For positive $m$ the states are, up to overall phases,

$$|\tfrac32,\tfrac32\rangle=\tfrac1{\sqrt2}|X'+iY'\rangle\uparrow,$$
$$|\tfrac32,\tfrac12\rangle=\sqrt{\tfrac23}|Z'\rangle\uparrow-\tfrac1{\sqrt6}|X'+iY'\rangle\downarrow,$$
$$|\tfrac12,\tfrac12\rangle=\tfrac1{\sqrt3}|Z'\rangle\uparrow+\tfrac1{\sqrt3}|X'+iY'\rangle\downarrow.$$

The negative-$m$ states are their time-reversed partners and have the same energies.

The strain pattern is symmetric about $z'$, so it conserves $m$. The $m=\pm3/2$ pair contains no $Z'$ orbital and lies at $-Q$. Because $|X'+iY'\rangle$ has squared norm 2, the state $|\tfrac32,\tfrac12\rangle$ has weight $2/3$ in $Z'$ and $1/3$ in the normal orbitals. Its strain energy is $\tfrac23(2Q)+\tfrac13(-Q)=Q$. For $|\tfrac12,\tfrac12\rangle$ the weights are interchanged and the strain energy is $\tfrac13(2Q)+\tfrac23(-Q)=0$. The coupling between them is

$$\frac{\sqrt2}3(2Q)-\frac{\sqrt2}3(-Q)=\sqrt2\,Q.$$

The $m=\pm1/2$ energies are thus the eigenvalues of

$$\begin{pmatrix}Q&\sqrt2Q\\\sqrt2Q&-\Delta\end{pmatrix},\qquad (Q-E)(-\Delta-E)=2Q^2 .$$

Multiplying out gives $E^2+(\Delta-Q)E-Q\Delta-2Q^2=0$. The root that starts from the $J=3/2$ edge is

$$E_{1/2}=\tfrac12\left[Q-\Delta+\sqrt{\Delta^2+2Q\Delta+9Q^2}\right].$$

For $|Q|\ll\Delta$ the square root is $\Delta+Q+4Q^2/\Delta+\dots$: the quadratic coefficient is $9/2$ from the first term of the binomial series less $1/2$ from the second. Hence $E_{1/2}=Q+2Q^2/\Delta+\dots$. Define the signed splitting $s=E_{1/2}-E_{3/2}$, in electron energy. With $E_{3/2}=-Q$,

$$s=2Q+\frac{2Q^2}\Delta+\dots$$

To first order in stress this gives the required splittings:

$$s_{001}=2b(S_{11}-S_{12})X,\qquad s_{111}=\frac{d\,S_{44}X}{\sqrt3}.$$

### (c) Signs and values of $b$ and $d$

A separation of two gaps, taken without its sign, gives the magnitudes $|b|$ and $|d|$. The polarization supplies the signs. An s-like conduction state is connected to a p-like orbital by the momentum component along that orbital. Light polarized along the stress therefore sees the $Z'$ content alone. That content is zero in the $m=\pm3/2$ pair and $2/3$, at small stress, in the $m=\pm1/2$ pair.

Such light is absorbed at the lower gap, which starts from the higher valence level. Under compression, then, the $\pm1/2$ pair is uppermost: $s>0$ when $X<0$. The signed slopes are $ds/dX=-55$ meV/GPa for [001] and $-45$ meV/GPa for [111]. Solving the first-order formulas,

$$b=\frac{ds/dX}{2(S_{11}-S_{12})}=\frac{C_{11}-C_{12}}2\frac{ds}{dX}=\frac{65}2(-0.055)\ \text{eV}=-1.79\ \text{eV},$$

$$d=\frac{\sqrt3}{S_{44}}\frac{ds}{dX}=\sqrt3\times59\times(-0.045)\ \text{eV}=-4.60\ \text{eV}.$$

### (d) Recovery at finite stress

The coupling to the split-off states makes $s$ nonlinear. The relation can nevertheless be inverted in closed form within this six-state model. Since $E_{1/2}=s-Q$, the eigenvalue equation becomes

$$(2Q-s)(Q-\Delta-s)=2Q^2 .$$

The left side is $2Q^2-2Q\Delta-2Qs-sQ+s\Delta+s^2$. The terms $2Q^2$ cancel, which leaves a linear equation for $Q$:

$$Q=\frac{s(\Delta+s)}{2\Delta+3s}.$$

One measured splitting, taken with its sign, therefore determines $Q$, and then

$$b=\frac{Q}{(S_{11}-S_{12})X},\qquad d=\frac{2\sqrt3\,Q}{S_{44}X}.$$

The opposite limit, $|Q|\gg\Delta$, shows what the denominator means. There the square root is approximately $3|Q|+\Delta Q/(3|Q|)$. For $Q>0$ this gives $s\to3Q-\Delta/3$: the slope has risen to $3/2$ of its initial value, because the orbital along the stress has separated from the others by $3Q$. For $Q<0$ it gives $s\to-2\Delta/3$. The splitting saturates, since the two upper pairs are then both made of orbitals normal to the stress and are separated by spin-orbit coupling. The denominator vanishes at this limiting value, where $s$ no longer carries information on $Q$. This is a limit of the Hamiltonian, far beyond the range of linear elasticity.

To judge a straight-line reading, the six-state Hamiltonian was diagonalized numerically with the recovered $b$ and $d$. The table gives the splitting and the potential obtained by putting it into the first-order formula. The excess is relative to the small-stress potential.

| Compression | Splitting (meV) | Straight-line potential (eV) | Excess |
|---|---:|---:|---:|
| [001], 0.1 GPa | 5.54 | $b=-1.80$ | 0.8% |
| [001], 0.5 GPa | 28.57 | $b=-1.86$ | 3.9% |
| [111], 0.1 GPa | 4.53 | $d=-4.63$ | 0.7% |
| [111], 0.5 GPa | 23.22 | $d=-4.75$ | 3.2% |

The leading relative excess is $Q/\Delta$, from the ratio of the two terms in $s$. It is positive here because $Q>0$ under compression; in tension the straight line would give too small a magnitude. For the second row the inversion gives

$$Q=\frac{28.57\,(340+28.57)}{680+3\times28.57}\ \text{meV}=13.75\ \text{meV},$$

and with $X=-0.5$ GPa this returns $b=-0.01375\times65/0.5=-1.79$ eV.

### (e) Check of $a$, and effects left out

The mean of the two valence levels is $(E_{1/2}+E_{3/2})/2=Q^2/\Delta+\dots$, with no linear term. Under uniaxial stress $\mathrm{Tr}\,\sigma=X$, so the mean gap shifts by

$$\overline{\delta E_g}=a(S_{11}+2S_{12})X-\frac{Q^2}\Delta+\dots$$

Its initial slope per unit compression is $-a(S_{11}+2S_{12})$, one third of $dE_g/dP$, for either axis. Here that is 36.67 meV/GPa. The separations given in the problem do not contain this mean, so the check needs the two gap energies themselves. A measured mean slope that differs from the prediction points to an inconsistency, for example in a stress scale, in the hydrostatic slope or in the assignment of the gaps.

At 0.1 GPa along [001], the volume term raises both gaps by 3.67 meV. The $\pm1/2$ level rises by 2.79 meV and the $\pm3/2$ level falls by 2.75 meV, so the gaps shift by $+0.87$ and $+6.42$ meV. Along [111] the shifts are $+1.39$ and $+5.92$ meV. The lower gap moves less than the upper one because the volume and shear terms have opposite signs in it and partly cancel.

The recovered values have the size usually assigned to GaAs, roughly $-8$ to $-9$ eV for $a$, $-2$ eV for $b$ and $-5$ eV for $d$. In a real sample the elastic constants enter directly. With the slopes held fixed, raising $C_{12}$ alone by 1 GPa increases $|a|$ by 0.9% and lowers $|b|$ by 1.5%; $d$ is proportional to $C_{44}$. Tilting the stress axis by 3 degrees, from [001] toward [110] or from [111] toward [001], changes the inferred $b$ or $d$ by about 0.14% in magnitude, according to numerical diagonalization.

Real crystals also stiffen under pressure. If $B$ grows as $B+B'P$ with $B'\approx4$, integrating $d\ln V=-dP/(B+B'P)$ gives $\ln V/V_0=-(1/B')\ln(1+B'P/B)$. With $a$ constant, the average hydrostatic slope from 0 to 1 GPa is then 2.6% below the initial one. Elasticity is also nonlinear under uniaxial stress. With typical third-order elastic constants, the shear strain under [001] compression of 0.5 GPa exceeds its linear value by roughly 0.8 to 1.7%, depending on the constants chosen, on whether the stress is referred to the original or the deformed area and on the strain measure. Most of this comes from finite-strain geometry rather than from the third-order constants. The inversion of part (d) does not remove this error. The direct gap also ceases to be the lowest at high pressure. For an X valley 0.48 eV above the $\Gamma$ valley, and an X gap falling by 14 meV/GPa, both rough values, linear extrapolation puts the crossing at $0.48/(0.110+0.014)=3.9$ GPa.

Optical edges in GaAs are excitonic, so a difference of binding energy would enter the measured splitting. Its size was estimated for [001] with the two valence pairs treated as decoupled. The inputs were an electron mass of $0.067m_0$, a permittivity of 13 and Luttinger parameters $\gamma_1=7$, $\gamma_2=2$. The inverse hole masses, in units of $1/m_0$, are then $\gamma_1\mp2\gamma_2$ along the stress and $\gamma_1\pm\gamma_2$ across it, the upper signs being for $m=\pm3/2$. A variational calculation with an exponential trial function of two radii gives 3.7 meV for both excitons, with a difference below 0.01 meV. The sum of the three inverse masses is the same for both pairs, so their bindings agree to first order in the anisotropy.

This estimate requires a splitting much larger than the binding energy. At 0.1 GPa the two are comparable, and the decoupled estimate is not reliable there. Thermal energy sets a similar scale: at 77 K it is 6.6 meV, which the linear [001] splitting reaches at 0.12 GPa. Below that stress, for nondegenerate holes in thermal equilibrium, the hole occupation probability of the lower pair at the zone centre is more than $1/e$ of that of the upper pair. This affects the line strengths in luminescence, but not absorption from a filled valence band. It is therefore useful to measure at several tenths of a GPa, where the splitting is better resolved, and to remove the split-off nonlinearity with the inversion of part (d). Two limits remain. The valence pairs are still coupled at finite wave vector, and the upper exciton lies in the continuum of the lower pair. This coupling can make the two bindings differ, an effect that the decoupled estimate leaves out and the inversion does not remove. GaAs is also piezoelectric: with $|e_{14}|\approx0.16$ C/m$^2$, [111] compression of 0.5 GPa would produce about 70 kV/cm if unscreened, far above the few kV/cm that broaden the exciton. The [111] analysis therefore assumes that free carriers or contacts screen this field.
